# Conductance of a Spinless Luttinger Liquid with One Impurity: a program that tests the result

```python
# RESULT UNDER TEST: one impurity in a spinless Luttinger liquid.
#   weak impurity  lam*cos(2 phi(0)):  loss of conductance = g^2 (e^2/h) P(K, lam)
#   strong barrier, hop amplitude Delta/2:  conductance = (e^2/h) P(1/K, Delta)
#   P(nu, A) = (pi^2/2)(A/Lam)^2 (pi T/Lam)^(2nu-2) sqrt(pi) Gamma(nu)/Gamma(nu+1/2)
# K: Luttinger parameter; Lam: cutoff energy; T: temperature as an energy;
# g: dc conductance of the clean wire in e^2/h (K if infinite, 1 between leads).
# The tests use a discrete elastic chain for phi, in units hbar = v = spacing = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.special import gamma


def power_law(nu, amp, temp):
    """P(nu, A), with amp = A/Lam and temp = T/Lam."""
    shape = np.sqrt(np.pi) * gamma(nu) / gamma(nu + 0.5)
    return 0.5 * np.pi**2 * amp**2 * (np.pi * temp)**(2 * nu - 2) * shape


def length_factor(nu, r, a):
    """Finite wire / infinite wire; a = pi T L/(hbar v), r = contact reflection."""
    x = np.linspace(-18, 18, 3601)
    base = np.cosh(x)**(-2 * nu)
    log_f = np.zeros_like(x)
    for n in range(1, 26):
        log_f -= 2 * nu * r**n * np.log1p((np.cosh(x) / np.sinh(n * a))**2)
    return trapezoid(base * np.exp(log_f), x) / trapezoid(base, x)


def bias_factor(nu, y):
    """(current/V at eV = y T) / (its linear-response value)."""
    x = np.linspace(-18, 18, 3601)
    base = np.cosh(x)**(-2 * nu)
    ratio = trapezoid(base * np.cos(y * x / np.pi), x) / trapezoid(base, x)
    return np.sinh(y / 2) / (y / 2) * ratio


def springs_and_masses(k_wire, k_lead, wire_half, half):
    middle = np.arange(-half - 1, half + 1) + 0.5
    k_bond = np.where(np.abs(middle) < wire_half, k_wire, k_lead)
    spring = 1 / (np.pi * k_bond)
    return spring, 0.5 * (spring[1:] + spring[:-1])


def free_site_modes(k_wire, k_lead, wire_half, half=600):
    """Frequencies, exp(2i phi_0) weights and |phi_0|^2/m of the full chain."""
    spring, mass = springs_and_masses(k_wire, k_lead, wire_half, half)
    diag = (spring[1:] + spring[:-1]) / mass
    off = -spring[1:-1] / np.sqrt(mass[1:] * mass[:-1])
    w2, vec = eigh_tridiagonal(diag, off)
    w = np.sqrt(w2)
    share = vec[half]**2 / mass[half]
    return w, 2 * share / w, share


def pinned_site_modes(k_wire, k_lead, wire_half, half=600):
    """Site 0 jumps by pi: overlap weights of the two half chains that relax."""
    spring, mass = springs_and_masses(k_wire, k_lead, wire_half, half)
    spring, mass = spring[half + 1:].copy(), mass[half + 1:]
    spring[-1] = 0.0                      # free far end
    diag = (spring[1:] + spring[:-1]) / mass
    off = -spring[1:-1] / np.sqrt(mass[1:] * mass[:-1])
    w2, vec = eigh_tridiagonal(diag, off)
    w = np.sqrt(w2)
    shift = np.pi * (vec.T @ np.sqrt(mass))
    return w, 2 * 0.5 * w * shift**2


def shifted_integral(w, s, temp, freq=0.0):
    """Integral over t of cos(freq t) C(t - i/(2T)) from the explicit mode sum."""
    t = np.linspace(-18, 18, 721) / (np.pi * temp)
    y = w / (2 * temp)
    action = np.sum(s / np.tanh(y)) - np.cos(np.outer(t, w)) @ (s / np.sinh(y))
    return trapezoid(np.cos(freq * t) * np.exp(-action), t)


def chain_conductance(w, s, temp):
    """(h/T) * rate at zero bias, for unit amplitude, in e^2/h."""
    return 2 * np.pi / temp * 0.25 * shifted_integral(w, s, temp)


K = 0.7
LAM_WEAK = 4 * np.exp(np.euler_gamma)         # cutoffs of the discrete chain
LAM_STRONG = 4 * np.exp(np.euler_gamma - 1)

# --- Test 1: dc response of phi_0 to a force: K in an infinite chain, 1 with leads
def dc_g(w, share, t1, t2):
    place = [np.sum(share * (1 - np.cos(w * t)) / w**2) for t in (t1, t2)]
    return (place[1] - place[0]) / (t2 - t1) * 2 / np.pi


w_inf, s_inf, share_inf = free_site_modes(K, K, 50)
w_led, s_led, share_led = free_site_modes(K, 1.0, 50)
g_inf = dc_g(w_inf, share_inf, 200, 500)
g_led = dc_g(w_led, share_led, 450, 900)
assert abs(g_inf - K) < 2e-3 and abs(g_led - 1) < 2e-3

# --- Test 2: Kubo force in real time equals the difference of golden-rule rates
temp, freq = 0.05, 0.05
t = np.linspace(0, 150, 3001)
phase = np.outer(t, w_inf)
coth = 1 / np.tanh(w_inf / (2 * temp))
real_part = np.sum(s_inf * coth) - np.cos(phase) @ (s_inf * coth)
corr = np.exp(-real_part - 1j * (np.sin(phase) @ s_inf))
del phase
kubo = simpson(np.sin(freq * t) * corr.imag, x=t)
rates = 0.5 * np.sinh(freq / (2 * temp)) * shifted_integral(w_inf, s_inf, temp, freq)
assert abs(kubo / (-rates) - 1) < 1e-3

# --- Test 3: absolute conductances and exponents, repulsive and attractive.
# Tolerance: the chain's dispersion gives corrections of order (T/v)^2.
slopes, worst = {}, 0.0
for k in (K, 1.3):
    w_a, s_a, _ = free_site_modes(k, k, 50)
    w_b, s_b = pinned_site_modes(k, k, 50)
    for name, w, s, nu, lam in (("weak", w_a, s_a, k, LAM_WEAK),
                                ("strong", w_b, s_b, 1 / k, LAM_STRONG)):
        values = [chain_conductance(w, s, T) for T in (0.01, 0.02)]
        for T, value in zip((0.01, 0.02), values):
            dev = abs(value / power_law(nu, 1 / lam, T / lam) - 1)
            worst = max(worst, dev)
            assert dev < 4e-3, (name, k, T, dev)
        slopes[name, k] = np.log(values[1] / values[0]) / np.log(2)
        assert abs(slopes[name, k] - (2 * nu - 2)) < 4e-3
w_s, s_s, _ = free_site_modes(K, K, 50, half=450)
size_shift = abs(chain_conductance(w_s, s_s, 0.01)
                 / chain_conductance(w_inf, s_inf, 0.01) - 1)
assert size_shift < 1e-4

# --- Test 4: finite wire of 100 spacings between leads with K = 1
r = (1 - K) / (1 + K)
T = 0.005
w_p, s_p = pinned_site_modes(K, 1.0, 50)
fin_weak = chain_conductance(w_led, s_led, T) / power_law(K, 1 / LAM_WEAK, T / LAM_WEAK)
fin_strong = (chain_conductance(w_p, s_p, T)
              / power_law(1 / K, 1 / LAM_STRONG, T / LAM_STRONG))
law_weak = length_factor(K, r, np.pi * T * 100)
law_strong = length_factor(1 / K, -r, np.pi * T * 100)
assert abs(fin_weak / law_weak - 1) < 5e-3
assert abs(fin_strong / law_strong - 1) < 5e-3

# --- Test 5: K = 1 against thermal Landauer transmission of a tight-binding chain
def landauer(site_energy, link, temp):
    """Hopping 1, half filling, v = 2; one odd site energy and one odd link."""
    energy = np.linspace(-30 * temp, 30 * temp, 2001)
    weight = 1 / (4 * temp * np.cosh(energy / (2 * temp))**2)
    width = np.sqrt(4 - energy**2)
    sigma = (energy - 1j * width) / 2
    det = (energy - site_energy - sigma) * (energy - sigma) - link**2
    return trapezoid(weight * width**2 * link**2 / np.abs(det)**2, energy)


free_loss = 1 - landauer(0.05, 1.0, 0.01) / landauer(0.0, 1.0, 0.01)
free_tunnel = landauer(0.0, 0.02, 0.01)
law_loss = power_law(1.0, 0.05 / (np.pi * 2), 0.01)     # lam/Lam = u/(pi v)
law_tunnel = power_law(1.0, 2 * 0.02 / np.pi, 0.01)     # 2 * link * end density
assert abs(free_loss / law_loss - 1) < 3e-3
assert abs(free_tunnel / law_tunnel - 1) < 3e-3

# --- Worked example: round parameters of a spin-polarized nanowire between leads
meV = 1e-3 * const.e
mass_ratio, density, length = 0.02, 15e6, 10e-6
g_factor, field, gate, barrier = 40.0, 4.0, 100e-9, 10.0
lam_meV, delta_meV = 0.2, 1.0
k_f = np.pi * density
v_f = const.hbar * k_f / (mass_ratio * const.m_e)
v = v_f / K
e_f = 0.5 * mass_ratio * const.m_e * v_f**2 / meV
cut = const.hbar * v * k_f / meV
zeeman = g_factor * const.physical_constants["Bohr magneton"][0] * field / meV
kb = const.k / meV
g_unit = const.e**2 / const.h * 1e6
t_len = const.hbar * v / (const.k * length)
assert zeeman > e_f

print("TESTS ON THE CHAIN")
print(f"dc g, infinite chain K=0.7: {g_inf:.4f}; with K=1 leads: {g_led:.4f}")
print(f"Kubo force / golden-rule force: {kubo / (-rates):.6f}")
for (name, k), slope in slopes.items():
    nu = k if name == "weak" else 1 / k
    print(f"exponent {name}, K={k}: chain {slope:.4f}, law {2 * nu - 2:.4f}")
print(f"largest deviation of absolute conductance: {worst:.1e}")
print(f"shift when chain half-length goes 600 -> 450: {size_shift:.1e}")
print(f"finite-wire factor weak: chain {fin_weak:.4f}, law {law_weak:.4f}")
print(f"finite-wire factor strong: chain {fin_strong:.4f}, law {law_strong:.4f}")
print(f"K=1 loss: Landauer {free_loss:.4e}, law {law_loss:.4e} e^2/h")
print(f"K=1 tunnelling: Landauer {free_tunnel:.4e}, law {law_tunnel:.4e} e^2/h")
print("EXAMPLE INPUTS")
print(f"K = {K}, mass = {mass_ratio} m_e, density = {density * 1e-6:.0f} per um")
print(f"length = {length * 1e6:.0f} um, gate distance = {gate * 1e9:.0f} nm")
print(f"g-factor = {g_factor:.0f}, field = {field:.0f} T, barrier = {barrier:.0f} meV")
print(f"lambda = {lam_meV} meV, Delta = {delta_meV} meV")
print("DERIVED")
print(f"k_F = {k_f * 1e-9:.4f} 1/nm, v_F = {v_f:.3e} m/s, v = {v:.3e} m/s")
print(f"E_F = {e_f:.2f} meV, cutoff = {cut:.2f} meV, Zeeman = {zeeman:.2f} meV")
print(f"hbar v/(k_B L) = {t_len:.3f} K, contact reflection r = {r:.4f}")
print(f"e^2/h = {g_unit:.3f} uS")
print("RESULTS (power law; factor for finite length; conductance)")
loss, tunnel = {}, {}
for T in (0.5, 1.0, 2.0):
    a = np.pi * T / t_len
    loss[T] = power_law(K, lam_meV / cut, kb * T / cut)
    tunnel[T] = power_law(1 / K, delta_meV / cut, kb * T / cut)
    f_w, f_s = length_factor(K, r, a), length_factor(1 / K, -r, a)
    g_w, g_s = 1 - loss[T] * f_w, tunnel[T] * f_s
    assert loss[T] < 0.1 and tunnel[T] < 0.1
    print(f"{T} K weak: loss {loss[T]:.5f} e^2/h; {f_w:.5f}; "
          f"G = {g_w:.4f} e^2/h = {g_w * g_unit:.3f} uS")
    print(f"{T} K strong: law {tunnel[T]:.3e} e^2/h; {f_s:.5f}; "
          f"G = {g_s:.3e} e^2/h = {g_s * g_unit:.4f} uS")
print(f"loss ratio 0.5 K / 2 K: {loss[0.5] / loss[2.0]:.3f}")
print(f"tunnelling ratio 2 K / 0.5 K: {tunnel[2.0] / tunnel[0.5]:.3f}")
print(f"infinite liquid at 1 K: G = {K - K**2 * loss[1.0]:.4f} e^2/h, "
      f"loss {K**2 * loss[1.0]:.5f} e^2/h")
t_star = loss[1.0]**(1 / (2 - 2 * K))
print(f"power-law loss would reach 1 e^2/h at {t_star * 1e3:.2f} mK")
print("LIMITS AND NEGLECTED EFFECTS")
cold = 0.1
cold_law = power_law(K, lam_meV / cut, kb * cold / cut)
cold_f = length_factor(K, r, np.pi * cold / t_len)
print(f"0.1 K weak: law {cold_law:.4f}, finite wire {cold_law * cold_f:.4f} e^2/h")
cold_s = length_factor(1 / K, -r, np.pi * cold / t_len)
print(f"0.1 K strong: finite-wire factor {cold_s:.4f}")
print(f"I/V change at eV = k_B T: weak loss {bias_factor(K, 1) - 1:+.4f}, "
      f"strong {bias_factor(1 / K, 1) - 1:+.4f}")
hot = 2.0
l_t = const.hbar * v / (np.pi * const.k * hot)
print(f"thermal length at 2 K = {l_t * 1e6:.3f} um")
print(f"gate range (d/thermal length)^2 at 2 K: {(gate / l_t)**2:.3f}")
print(f"band curvature (pi k_B T/E_F)^2 at 2 K: {(np.pi * kb * hot / e_f)**2:.4f}")
print(f"minority-spin Boltzmann factor at 2 K: {np.exp(-(zeeman - e_f) / (kb * hot)):.1e}")
print(f"over-barrier Boltzmann factor at 2 K: {np.exp(-barrier / (kb * hot)):.1e}")
print("all assertions hold")
```

It prints:

```
TESTS ON THE CHAIN
dc g, infinite chain K=0.7: 0.6999; with K=1 leads: 1.0000
Kubo force / golden-rule force: 1.000000
exponent weak, K=0.7: chain -0.5998, law -0.6000
exponent strong, K=0.7: chain 0.8565, law 0.8571
exponent weak, K=1.3: chain 0.6005, law 0.6000
exponent strong, K=1.3: chain -0.4618, law -0.4615
largest deviation of absolute conductance: 5.7e-04
shift when chain half-length goes 600 -> 450: 8.5e-13
finite-wire factor weak: chain 0.8853, law 0.8853
finite-wire factor strong: chain 1.1612, law 1.1612
K=1 loss: Landauer 6.2466e-04, law 6.2500e-04 e^2/h
K=1 tunnelling: Landauer 1.5986e-03, law 1.6000e-03 e^2/h
EXAMPLE INPUTS
K = 0.7, mass = 0.02 m_e, density = 15 per um
length = 10 um, gate distance = 100 nm
g-factor = 40, field = 4 T, barrier = 10 meV
lambda = 0.2 meV, Delta = 1.0 meV
DERIVED
k_F = 0.0471 1/nm, v_F = 2.728e+05 m/s, v = 3.897e+05 m/s
E_F = 4.23 meV, cutoff = 12.09 meV, Zeeman = 9.26 meV
hbar v/(k_B L) = 0.298 K, contact reflection r = 0.1765
e^2/h = 38.740 uS
RESULTS (power law; factor for finite length; conductance)
0.5 K weak: loss 0.05014 e^2/h; 0.99923; G = 0.9499 e^2/h = 36.800 uS
0.5 K strong: law 1.161e-03 e^2/h; 1.00011; G = 1.161e-03 e^2/h = 0.0450 uS
1.0 K weak: loss 0.03308 e^2/h; 1.00000; G = 0.9669 e^2/h = 37.459 uS
1.0 K strong: law 2.104e-03 e^2/h; 1.00000; G = 2.104e-03 e^2/h = 0.0815 uS
2.0 K weak: loss 0.02182 e^2/h; 1.00000; G = 0.9782 e^2/h = 37.895 uS
2.0 K strong: law 3.811e-03 e^2/h; 1.00000; G = 3.811e-03 e^2/h = 0.1476 uS
loss ratio 0.5 K / 2 K: 2.297
tunnelling ratio 2 K / 0.5 K: 3.281
infinite liquid at 1 K: G = 0.6838 e^2/h, loss 0.01621 e^2/h
power-law loss would reach 1 e^2/h at 3.41 mK
LIMITS AND NEGLECTED EFFECTS
0.1 K weak: law 0.1317, finite wire 0.1025 e^2/h
0.1 K strong: finite-wire factor 1.4392
I/V change at eV = k_B T: weak loss -0.0287, strong +0.0163
thermal length at 2 K = 0.474 um
gate range (d/thermal length)^2 at 2 K: 0.045
band curvature (pi k_B T/E_F)^2 at 2 K: 0.0164
minority-spin Boltzmann factor at 2 K: 2.1e-13
over-barrier Boltzmann factor at 2 K: 6.3e-26
all assertions hold
```
